# Anisotropic Gamma-valley electron mass in biaxially strained GaAs, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: perturbation theory with explicit valence states

### Definitions and conventions

The crystal is strained in the (001) plane. The in-plane strain is $\varepsilon_{xx}=\varepsilon_{yy}=\varepsilon$, the normal strain is $\varepsilon_{zz}$, and shear strains are absent. Negative $\varepsilon$ means compression. Energies are in eV and lengths in nm. The abbreviation

$$t=\frac{\hbar^2}{2m_0}$$

is used, where $m_0$ is the free-electron mass.

The basis consists of one s-like conduction orbital $|S\rangle$ and three p-like valence orbitals $|X\rangle,|Y\rangle,|Z\rangle$, each with spin up or down. These are eight states at the zone centre. The k.p operator couples conduction and valence orbitals through one real constant $P$:

$$\langle S|H|X_j\rangle=iPk_j,\qquad X_j=X,Y,Z .$$

The Kane energy is defined by

$$E_P=\frac{2m_0P^2}{\hbar^2}=\frac{P^2}{t},\qquad\text{so that}\qquad P^2=tE_P .$$

Bands outside this set also affect the conduction electron. To second order in $k$ they add a term $R\,tk^2$ to its energy. I take $R$ to be isotropic and independent of strain, which is an assumption of the model. The conduction states therefore have the diagonal energy $E_c+(1+R)tk^2$, where the 1 is the free-electron term.

The effective mass $m_i$ along direction $i$ is defined at the band edge by

$$E(k_i)=E_c+\frac{\hbar^2k_i^2}{2m_i}+O(k_i^4),$$

so the coefficient of $tk_i^2$ is $m_0/m_i$. The two masses sought are $m_z$, along the growth axis, and $m_\perp$, in the plane.

### The strain and its two energies

The layer has a free surface normal to $z$, so the normal stress vanishes. With cubic elastic constants,

$$C_{11}\varepsilon_{zz}+2C_{12}\varepsilon=0
\quad\Longrightarrow\quad
\varepsilon_{zz}=-\frac{2C_{12}}{C_{11}}\,\varepsilon .$$

A layer compressed in the plane expands along its normal. Two combinations of strain enter below. The trace

$$T=2\varepsilon+\varepsilon_{zz}$$

is the relative volume change to first order. It shifts the gap by $aT$, where $a$ is the gap deformation potential. The difference $\varepsilon_{zz}-\varepsilon$ measures the loss of cubic symmetry and gives the energy

$$Q=b(\varepsilon_{zz}-\varepsilon),$$

with the shear deformation potential $b<0$. Under in-plane compression $\varepsilon_{zz}-\varepsilon>0$, hence $Q<0$.

The shear part of the orbital strain Hamiltonian is

$$H_\varepsilon=-3b\sum_i\left(L_i^2-\tfrac13L^2\right)\varepsilon_{ii}.$$

Here $L_i$ is the orbital angular momentum in units of $\hbar$, with matrix elements $(L_i)_{jl}=-i\epsilon_{ijl}$ between $X_j$ and $X_l$. The operator $L_i^2$ gives zero on the orbital $X_i$ and one on the other two, and $L^2=2$. Its energy on orbital $X_j$ is therefore

$$-3b\left[(T-\varepsilon_{jj})-\tfrac23T\right]=b(3\varepsilon_{jj}-T).$$

Putting in the strains gives

$$Z:\quad b(3\varepsilon_{zz}-2\varepsilon-\varepsilon_{zz})=2Q,$$

$$X,Y:\quad b(3\varepsilon-2\varepsilon-\varepsilon_{zz})=-Q .$$

The three energies sum to zero, as they must for a term without a hydrostatic part.

### Spin-orbit states and the three gaps

The spin-orbit energy is

$$H_{so}=\frac{\Delta}{3}(\mathbf L\cdot\boldsymbol\sigma-1).$$

Since $\mathbf L\cdot\boldsymbol\sigma=J(J+1)-L(L+1)-S(S+1)$ with $L=1$ and $S=1/2$, it equals $1$ for $J=3/2$ and $-2$ for $J=1/2$. The energies are then $0$ and $-\Delta$. The zero of energy is the unstrained valence edge, and the whole hydrostatic shift is assigned to the conduction edge:

$$E_c=E_g+aT .$$

This choice has no effect on the masses, which depend on energy differences.

The standard addition of angular momenta gives the heavy-hole (H), light-hole (L) and split-off (S) states:

$$|H+\rangle=-\tfrac{1}{\sqrt2}(X+iY)\!\uparrow,\qquad
|H-\rangle=\tfrac{1}{\sqrt2}(X-iY)\!\downarrow,$$

$$|L+\rangle=\sqrt{\tfrac23}\,Z\!\uparrow-\tfrac{1}{\sqrt6}(X+iY)\!\downarrow,$$

$$|L-\rangle=\tfrac{1}{\sqrt6}(X-iY)\!\uparrow+\sqrt{\tfrac23}\,Z\!\downarrow,$$

$$|S+\rangle=\tfrac{1}{\sqrt3}\left[Z\!\uparrow+(X+iY)\!\downarrow\right],$$

$$|S-\rangle=\tfrac{1}{\sqrt3}\left[(X-iY)\!\uparrow-Z\!\downarrow\right].$$

The letter $S$ with a sign denotes a split-off state; with a spin arrow it denotes the conduction orbital.

The diagonal strain energies follow from the share of each orbital. A heavy hole contains $X$ and $Y$ alone, so its energy is $-Q$. In a light hole the probability of $Z$ is $2/3$ and that of $X$ and $Y$ together is $1/3$:

$$\tfrac23(2Q)+\tfrac13(-Q)=Q .$$

In a split-off state these probabilities are reversed:

$$\tfrac13(2Q)+\tfrac23(-Q)=0 .$$

Strain also couples light-hole and split-off states. For the plus states, the $Z$ part and the $(X+iY)$ part contribute

$$\langle L+|H_\varepsilon|S+\rangle
=\frac{\sqrt2}{3}(2Q)-\frac{2}{\sqrt{18}}(-Q)
=\frac{2\sqrt2}{3}Q+\frac{\sqrt2}{3}Q=\sqrt2\,Q .$$

The factor 2 in the second term is the squared norm of $X+iY$. For the minus states the same calculation gives $-\sqrt2\,Q$. The formula derived here neglects this coupling. The second half examines what that costs.

With the coupling dropped, the gaps from the conduction edge down to the three valence edges are

$$D_H=E_g+aT+Q,$$

$$D_L=E_g+aT-Q,$$

$$D_S=E_g+\Delta+aT .$$

Under compression $Q<0$, so the heavy-hole edge is the nearest.

### Second-order energy

For small $k$, the valence states shift the conduction doublet through the effective matrix

$$M_{\alpha\beta}=\sum_n\frac{\langle S\alpha|H|n\rangle\langle n|H|S\beta\rangle}{D_n},
\qquad \alpha,\beta=\uparrow,\downarrow .$$

All gaps must be positive and large compared with the energy shift. The denominators are positive because the valence states lie below the conduction edge, so they push it up and make the electron lighter.

Write $k_\pm=k_x\pm ik_y$ and $k_\perp^2=k_x^2+k_y^2$. Reading off the spin-up parts of the valence states gives the couplings to $S\!\uparrow$, in units of $iP$:

$$H+:\ -\frac{k_+}{\sqrt2},\qquad
L+:\ \sqrt{\tfrac23}\,k_z,\qquad
L-:\ \frac{k_-}{\sqrt6},$$

$$S+:\ \frac{k_z}{\sqrt3},\qquad
S-:\ \frac{k_-}{\sqrt3}.$$

The coupling to $H-$ is zero. The spin-down parts give the couplings to $S\!\downarrow$:

$$H-:\ \frac{k_-}{\sqrt2},\qquad
L+:\ -\frac{k_+}{\sqrt6},\qquad
L-:\ \sqrt{\tfrac23}\,k_z,$$

$$S+:\ \frac{k_+}{\sqrt3},\qquad
S-:\ -\frac{k_z}{\sqrt3}.$$

The off-diagonal element $M_{\uparrow\downarrow}$ vanishes family by family. No heavy-hole state couples to both spins. The light-hole sum, using the complex conjugate of the second coupling, is

$$-\sqrt{\tfrac23}\,k_z\frac{k_-}{\sqrt6}
+\frac{k_-}{\sqrt6}\sqrt{\tfrac23}\,k_z=0,$$

and the split-off sum is

$$\frac{k_z}{\sqrt3}\frac{k_-}{\sqrt3}
-\frac{k_-}{\sqrt3}\frac{k_z}{\sqrt3}=0 .$$

The doublet therefore stays degenerate at this order. Its common shift is the sum of squared couplings:

$$M_{\uparrow\uparrow}=P^2\left[
\frac{k_\perp^2}{2D_H}
+\frac{\tfrac23k_z^2+\tfrac16k_\perp^2}{D_L}
+\frac{\tfrac13k_z^2+\tfrac13k_\perp^2}{D_S}\right].$$

The same result holds for spin down. Replacing $P^2$ by $tE_P$, adding $(1+R)tk^2$, and reading off the coefficients of $tk_z^2$ and $tk_\perp^2$ gives

$$\boxed{\frac{m_0}{m_z}=1+R+E_P\left(\frac{2}{3D_L}+\frac{1}{3D_S}\right)}$$

$$\boxed{\frac{m_0}{m_\perp}=1+R+E_P\left(\frac{1}{2D_H}+\frac{1}{6D_L}+\frac{1}{3D_S}\right)}$$

An electron moving along $z$ couples to the $Z$ orbital, which has no heavy-hole part. An electron moving in the plane couples to heavy holes with weight $1/2$. In these formulas the anisotropy comes from this difference together with the splitting of heavy and light holes. The neglected mixing adds a further part, derived in the second half.

For a wave vector at angle $\theta$ to the growth axis, $k_z=k\cos\theta$ and $k_\perp=k\sin\theta$. The quadratic energy then gives

$$\frac1{m(\theta)}=\frac{\cos^2\theta}{m_z}+\frac{\sin^2\theta}{m_\perp}.$$

### What the formulas say

Subtracting the two results removes $1+R$ and the split-off term:

$$\frac{m_0}{m_z}-\frac{m_0}{m_\perp}
=\frac{E_P}{2}\left(\frac1{D_L}-\frac1{D_H}\right)
=\frac{E_P}{2}\,\frac{D_H-D_L}{D_HD_L}
=\frac{E_PQ}{D_HD_L}.$$

The last step uses $D_H-D_L=2Q$. To first order in strain the right side is $E_PQ/E_g^2$. Compression has $Q<0$ and makes $m_z$ the larger mass; tension reverses the order.

The mean inverse mass is

$$\frac13\left(\frac{m_0}{m_z}+\frac{2m_0}{m_\perp}\right)
=1+R+\frac{E_P}{3}\left(\frac1{D_H}+\frac1{D_L}+\frac1{D_S}\right).$$

The first-order changes of $1/D_H$ and $1/D_L$ due to $Q$ are $-Q/E_g^2$ and $+Q/E_g^2$. They cancel, so to first order the mean responds to volume change alone. At zero strain both masses reduce to

$$\frac{m_0}{m}=1+R+E_P\left[\frac{2}{3E_g}+\frac{1}{3(E_g+\Delta)}\right].$$

### A layer under one per cent compression

Take $\varepsilon=-1\%$ at 300 K and the following model inputs, chosen to represent GaAs roughly: $E_g=1.42$ eV, $\Delta=0.34$ eV, $E_P=28$ eV, $a=-8.3$ eV, $b=-2.0$ eV, $C_{11}=119$ GPa and $C_{12}=54$ GPa. A rough unstrained mass of $0.063\,m_0$ fixes $R$:

$$R=\frac1{0.063}-1-28\left(\frac{2}{3\times1.42}+\frac{1}{3\times1.76}\right)=-3.58 .$$

The normal strain is $2(54/119)\times1\%=0.908\%$, and the trace is $T=-2\%+0.908\%=-1.092\%$. Hence

$$aT=(-8.3)(-0.01092)=0.0907\ \text{eV},$$

$$Q=(-2.0)(0.00908+0.01)=-0.0382\ \text{eV}.$$

The gaps are $D_H=1.4725$, $D_L=1.5488$ and $D_S=1.8507$ eV. With $1+R=-2.576$, the inverse masses are

$$\frac{m_0}{m_z}=-2.576+28\left(\frac{2}{3\times1.5488}+\frac{1}{3\times1.8507}\right)=14.52,$$

$$\frac{m_0}{m_\perp}=-2.576+28\left(\frac{1}{2\times1.4725}+\frac{1}{6\times1.5488}+\frac{1}{3\times1.8507}\right)=14.99 .$$

Thus $m_z=0.0689\,m_0$ and $m_\perp=0.0667\,m_0$, with ratio $1.032$. Both exceed the unstrained mass, mainly because compression widens the gap. At $+1\%$ strain, with the other parameters unchanged, the formulas give $m_z=0.0572\,m_0$ and $m_\perp=0.0593\,m_0$. Both masses fall, and their order is reversed.

## Second derivation: elimination of the valence amplitudes

### Symbols and results carried over

The coupling between the conduction orbital and valence orbital $X_j$ is $iPk_j$, with $P^2=tE_P$ and $t=\hbar^2/2m_0$. The conduction edge is $E_c$, and remote bands add $R$ to the free-electron coefficient. The strain energy is $-Q$ on $X$ and $Y$ and $2Q$ on $Z$, where $Q=b(\varepsilon_{zz}-\varepsilon)$. The spin-orbit energy is $(\Delta/3)(\mathbf L\cdot\boldsymbol\sigma-1)$. The heavy-hole, light-hole and split-off edges lie at $-Q$, $Q$ and $-\Delta$, at distances $D_H$, $D_L$ and $D_S$ below $E_c$. Strain couples light-hole and split-off states with elements $\pm\sqrt2\,Q$, which the first derivation dropped. It found the weights of the three families to be $(0,2/3,1/3)$ for motion along $z$ and $(1/2,1/6,1/3)$ for motion in the plane.

The second derivation needs neither explicit valence states nor a perturbation series in the coupling.

### An equation for the conduction amplitude

Let $s$ be the two-component conduction amplitude and $v$ the valence part of an eigenstate. Define the unnormalized real orbital

$$|k\rangle=k_x|X\rangle+k_y|Y\rangle+k_z|Z\rangle .$$

The eight-band eigenvalue equation separates into

$$\left[E-E_c-(1+R)tk^2\right]s=iP\langle k|v\rangle,$$

$$(E-H_v)v=-iP|k\rangle s .$$

Here $H_v$ is the valence Hamiltonian at $k=0$. Terms of order $k^2$ inside the valence block are omitted; they would change the conduction energy at order $k^4$, because the coupling already supplies a factor $k^2$. If $E$ is not a valence level, the second equation can be solved:

$$v=-iP(E-H_v)^{-1}|k\rangle s .$$

Inserting this in the first equation, with $(iP)(-iP)=P^2$, gives

$$\left[E-E_c-(1+R)tk^2\right]s
=P^2\langle k|(E-H_v)^{-1}|k\rangle s .$$

The bracket on the right is a $2\times2$ matrix in spin space. No approximation in $k$ has been made within the stated eight-band Hamiltonian.

Perturbation theory has given the two band-edge masses without light-hole/split-off mixing, and eliminating the valence amplitudes has given an equation for the conduction amplitude alone. It remains to evaluate that equation, recover the masses from it, and examine the effects of the neglected mixing and of a strain-dependent $P$.
